\section*{Half-Oxygen Terminations and the Macroscopic Dipole of Fluorite HfO2(001) Slabs}

\section{The planes and their charges}

\textit{Q.} I am told that HfO$_2$(001) is a polar surface. Its fluorite form is cubic and has inversion symmetry. How can a slab of it have a dipole at all?

\textit{A.} The bulk symmetry does not fix where the slab is cut. Take ideal fluorite with lattice constant $a$ and look along [001]. The square surface cell has side $a/\sqrt2$ and area $A=a^2/2$. Hf planes, with one Hf per cell, are separated by $c=a/2$. Midway between them lie O planes with two O per cell. With formal charges $+4e$ on Hf and $-2e$ on O, where $e>0$, the planes carry $+q$ and $-q$ per cell, with $q=4e$.

If the slab starts with Hf at the bottom and ends with O at the top, it is a stack of identical pairs. Each pair has a positive plane below a negative one at distance $c/2$, hence a dipole $-qc/2$ per cell along $z$, which points from bottom to top. The pairs all point the same way, so their dipoles add.

\textit{Q.} Then cut it differently. What freedom is there if I insist on the composition HfO$_2$?

\textit{A.} Keep $N$ Hf planes and the $N-1$ full O planes between them. Put an O plane of occupancy $f$ below the lowest Hf plane and one of occupancy $f'$ above the highest. The charge per cell is
\begin{equation}
Nq-(N-1)q-(f+f')q=(1-f-f')q .
\end{equation}
It vanishes for $f'=1-f$, which also gives two O per Hf. One number $f$ is left. The stack of pairs is $f=0$, and turning it upside down gives $f=1$.

\textit{Q.} And the dipole as a function of $f$?

\textit{A.} The slab is neutral, so the origin does not matter. I measure heights from the midplane. The Hf planes lie symmetrically about it and contribute nothing, and so do the inner O planes. The outer O planes are at heights $-Nc/2$ and $+Nc/2$. The dipole per area is therefore
\begin{align}
\mu&=-\frac{q}{A}\left[f\left(-\frac{Nc}{2}\right)+(1-f)\frac{Nc}{2}\right]\nonumber\\
&=-\frac{q}{A}(1-2f)\frac{Nc}{2}. \label{eq:mu}
\end{align}
For $f=0$ this is $N$ times $-qc/(2A)$, as the stack of pairs requires. For every $N$ it vanishes if and only if $f=1/2$: half an oxygen plane on each side.

\section{The field inside}

\textit{Q.} A vanishing sum is not a vanishing field. There are huge fields between charged planes.

\textit{A.} There are, and half termination does not remove them. It removes their average. Suppose that no field is applied, so that the field outside the neutral slab is zero. In Gaussian units the laterally averaged field at any height is $4\pi$ times the charge per area below that height. Going up from the bottom, it is
\begin{align}
E_1&=-4\pi f\frac{q}{A} &&\text{above an O plane},\\
E_2&=4\pi(1-f)\frac{q}{A} &&\text{above an Hf plane}.
\end{align}
Each inner O plane takes away the charge that the Hf plane below it added, so the two values alternate through the slab. Both intervals have length $c/2$, and the mean over one period is
\begin{equation}
\bar E=\frac{E_1+E_2}{2}=\frac{2\pi q}{A}(1-2f). \label{eq:E}
\end{equation}
For $f=1/2$ the field alternates between $-2\pi q/A$ and $+2\pi q/A$, and the potential goes up and down without drifting.

Equation~(\ref{eq:E}) also follows from the dipole. The polarization is $P=\mu/(Nc)=-q(1-2f)/(2A)$, and $\bar E=-4\pi P$.

\textit{Q.} Can I judge one face by itself? At an interface I control only one.

\textit{A.} Yes. Write $\bar E=4\pi\sigma$, where
\begin{equation}
\sigma=\frac{q}{A}\left(\frac12-f\right) \label{eq:sigma}
\end{equation}
is the macroscopic charge of a face with outer O occupancy $f$. A bare Hf face has $+q/(2A)$, a full O face has $-q/(2A)$, and a half-covered face has zero.

This settles another case. A slab with full O planes on both sides is symmetric and has no dipole either, but its formal charge is $-q=-4e$ per cell. If the real slab is neutral, four electrons per cell are missing from the O states, two at each face. Such a slab has holes at its faces and does not have the filled bands that the formal charges assume. Half termination gives symmetry, neutrality and filled bands together.

\textit{Q.} You average over the plane. Half a plane is a pattern of atoms and holes, not a uniform sheet.

\textit{A.} Expand the charge of a plane in lateral waves of wave vector $\mathbf G$. Away from the plane the Laplace equation gives $\phi_G''=G^2\phi_G$, so each wave with $G\neq0$ decays as $e^{-G|z|}$. If the pattern repeats over a short distance, only the average, $G=0$, reaches far. If one of the two O sites is occupied in every surface cell, the smallest wave vector is $G=2\pi\sqrt2/a$, and the decay length is $a/(2\pi\sqrt2)$. For $a=0.51$~nm this is $0.057$~nm, much less than the distance between Hf planes.

The averaging can be avoided by summing the Coulomb potentials of the individual ions. I did this for a slab with four Hf planes and took the field from the potentials at its two central Hf sites. The ion charges were weighted with a wide lateral Gaussian, and results for radii $16a$ and $32a$ were combined to remove the error proportional to the inverse radius. In units of $e/a^2$ the sums give $50.08$, $-0.01$ and $-50.10$ for $f=0$, $1/2$ and $1$. Equation~(\ref{eq:E}) gives $50.27$, $0$ and $-50.27$. The polar values differ from it by about $0.4\%$, which is the size of the neglected second-order term: the half-thickness $a$ over the smaller radius, squared, is $1/256$.

\section{Are formal charges allowed?}

\textit{Q.} My main objection is that Hf in HfO$_2$ does not have charge $+4e$. The bonds are partly covalent. Why should a count with fictitious charges give a real field?

\textit{A.} Because the count concerns whole filled bands, not the charge near a nucleus. Assume that bulk and faces are insulating and that the filled valence bands are those derived from oxygen. Their electrons can be described by localized Wannier functions, a fixed number for each O. Together with its core, each O then has total charge $-2e$, however far the functions spread onto the Hf neighbours. What remains at each Hf is $+4e$.

In the bulk, without a macroscopic field, the four Hf neighbours form a tetrahedron around O. That symmetry allows no preferred direction, so the mean centre of the functions of one O lies on its nucleus. For the dipole, the bulk therefore acts as a lattice of point charges $+4e$ and $-2e$. Near a face the functions may shift, but the shift dies out towards the interior.

\textit{Q.} Then the faces may have dipoles of their own, and your formula is incomplete.

\textit{A.} It is complete for the part that grows with thickness. Cut a thick slab in its interior, just above an O plane. The lower part contains equally many Hf planes and full O planes, plus the outer fraction $f$, so its charge is $-fq$ per cell. The upper part has $+fq$. Raise the upper part by $c$ and fill the gap with one bulk Hf plane and the O plane above it. To continue the fluorite stacking, also shift the upper part sideways by $a/2$ along a cubic axis, which does not affect the dipole along $z$. The faces keep their structure, and the dipole per cell changes by
\begin{equation}
\Delta(A\mu)=fqc-\frac{qc}{2}=-\frac{qc}{2}(1-2f). \label{eq:growth}
\end{equation}
The first term comes from raising the charge $fq$, the second is the dipole of the inserted pair. This is the growth per layer in Eq.~(\ref{eq:mu}), now without any assumption about the positions or covalency of the face atoms.

The precise statement thus has two levels. Half termination removes the growing dipole. The whole dipole vanishes if, in addition, the two faces are equivalent by a symmetry that reverses $z$.

\textit{Q.} I would like to see that in a model where the charges really are not formal.

\textit{A.} Take a tight-binding slab with the fluorite geometry and one orbital on each ion. The levels are $+1$ on Hf and $-1$ on O, and the hopping between nearest neighbours is $0.5$, in the same energy unit. Each Hf core has charge $+4e$, and as many bands are filled, with both spins, as there are O orbitals. Diagonalization on a $6\times6$ mesh of lateral wave vectors gives a charge of only $3.65e$ on a central Hf.

For the polar slab, $f=0$, going from 20 to 21 Hf planes changes the dipole by $-1.00000\,ea$ per cell. The formal count gives $-qc/2=-4e\cdot a/4=-ea$. Using the interior site charge instead would give $-3.65e\cdot a/4=-0.91\,ea$, which is wrong. The populations near the faces differ from those inside and supply the missing part.

With half an O plane on each side the dipole is zero to rounding error, for both thicknesses, whether the outer planes keep the same O site or different ones. If the O level at the top face alone is lowered by $0.6$, electrons are drawn to that face and the dipole becomes $-0.013\,ea$ per cell. It is the same for 20 and 21 planes: a face dipole that does not grow. The model has no electrostatic feedback, so it tests the counting and not the screening.

\section{A film a few nanometres thick}

\textit{Q.} How strong is the effect that half termination avoids? A real oxide also screens.

\textit{A.} Let the oxide respond linearly with dielectric constant $\varepsilon$. The polarization is then the unscreened $P$ plus the induced part $(\varepsilon-1)\bar E/(4\pi)$. With no applied field the displacement is zero:
\begin{equation}
0=\bar E+4\pi P+(\varepsilon-1)\bar E
\quad\Longrightarrow\quad
\bar E=-\frac{4\pi P}{\varepsilon}=\frac{4\pi\sigma}{\varepsilon}. \label{eq:screen}
\end{equation}
As rough typical values I take $a=0.51$~nm, a static dielectric constant of 25, an electronic one of 5, a gap $E_g=5.7$~eV and a breakdown field of 5~MV/cm. Sixteen Hf planes give a thickness $Nc=16\times0.255=4.08$~nm.

For $f=0$ the face charge is two elementary charges per cell of $0.130$~nm$^2$, or $15.4\,e/\mathrm{nm}^2=246\ \mu\mathrm{C/cm}^2$. The unscreened field $4\pi\sigma$ is $2783$~MV/cm. Static screening leaves $2783/25=111$~MV/cm, or $11.1$~V/nm, and a voltage of $11.13\times4.08=45$~V across the film.

\textit{Q.} No oxide withstands that.

\textit{A.} Nor can the assumed filling of the bands. When the voltage reaches $E_g/e$, the valence edge at one face meets the conduction edge at the other, and electrons can lower their energy by crossing. With static screening this happens at
\begin{equation}
d=\frac{E_g}{e|\bar E|}=\frac{5.7\ \mathrm{eV}}{11.13\ \mathrm{eV/nm}}=0.51\ \mathrm{nm},
\end{equation}
two Hf spacings. With the electronic constant alone it would be $0.10$~nm, less than the distance between neighbouring planes. Linear screening is not reliable at such fields, so these lengths say only that a polar film of a few nanometres cannot keep its formal charges. It must move electrons or atoms. Moving two electrons per cell from the O face to the Hf face cancels the face charges, and so does moving half a plane of oxygen. The second way is half termination.

\textit{Q.} How accurately must the half be a half?

\textit{A.} Let the bottom occupancy be $1/2+\delta$ and the top one $1/2-\delta$. Equations~(\ref{eq:sigma}) and (\ref{eq:screen}) give
\begin{equation}
|\bar E|=\frac{4\pi q|\delta|}{\varepsilon A}.
\end{equation}
The polar film is the case $|\delta|=1/2$, with 111~MV/cm. The field is proportional to $|\delta|$, so 5~MV/cm is reached at
\begin{equation}
|\delta|=\frac12\times\frac{5.0}{111.3}=0.022
\end{equation}
of an O plane. With two O per cell in a full plane, this means $2|\delta|/A=3.5\times10^{13}$ misplaced O per cm$^2$, computed with the unrounded $|\delta|$. Here linear screening is a far better assumption than in the polar film. The number holds for an isolated film with insulating faces.

\section{What the ideal planes leave out}

\textit{Q.} Real faces relax, and at an interface the two sides never relax alike.

\textit{A.} Move the top half plane outward by $u$. Its charge per area is $-q/(2A)$, so the dipole changes by $-qu/(2A)$. The potential above a slab minus that below it is $4\pi\mu$, which gives a step
\begin{equation}
\Delta\phi=-\frac{2\pi q u}{A}.
\end{equation}
The charge below any interior height has not changed, so a free slab still has no mean field inside. For $u=0.01$~nm the step is $2.8$~V in size without screening and $0.56$~V if divided by the electronic constant. These are estimates, because a moving ion carries its dynamical charge, which need not equal the formal one, and a surface layer is not screened like the bulk.

A step of this kind acts like a difference in work function. If the two sides are held at the same potential, the film must take up the step, and the field is $0.56\ \mathrm{V}/4.08\ \mathrm{nm}\approx1.4$~MV/cm. It falls as the inverse thickness. The field of a polar free film would not fall with thickness if its faces kept their formal charges. Once electrons cross from face to face, the voltage stays near $E_g/e$ in the simplest picture, and this field too falls as the inverse thickness.

\textit{Q.} And if the missing oxygen gathers in islands? The average is still one half.

\textit{A.} Then the average is not enough. Consider stripes of full and empty O plane with period $\Lambda$. Relative to half coverage their charge is a square wave $\pm q/(2A)$, whose lowest Fourier component has amplitude $\sigma_1=(4/\pi)\,q/(2A)$ and wave vector $G=2\pi/\Lambda$. The potential is $\phi_1\cos(Gx)\,e^{-G|z|}$. The normal displacement leaving the face is $G\phi_1$ on the vacuum side and $\varepsilon G\phi_1$ on the oxide side, and together they must equal $4\pi\sigma_1$:
\begin{equation}
\phi_1=\frac{4\pi\sigma_1}{G(1+\varepsilon)} .
\end{equation}
The amplitude grows with $\Lambda$. The swing $2e\phi_1$ equals the gap when
\begin{equation}
\Lambda=\frac{2\pi}{G}=\frac{\pi(1+\varepsilon)E_g}{4\pi e\sigma_1}=1.3\ \mathrm{nm}
\end{equation}
for $\varepsilon=25$. Including the higher harmonics of the square wave raises this to about $1.4$~nm. A macroscopic dielectric constant is a rough tool at this length, but the conclusion is plain: the vacancies must be mixed with the oxygen on a scale of about a nanometre or less. Wider islands are small polar faces and would draw compensating charge.

The mixing must also be regular. If the sites are filled at random, the excess charge in a patch of width $\Lambda$ is typically proportional to the square root of its number of sites, hence to $\Lambda$. The charge per area then falls as $1/\Lambda$, but the potential it causes is proportional to $\Lambda$ times that, so on a thick oxide wide patches contribute as much as narrow ones: with $\varepsilon=25$, about $0.9$~V rms for each doubling of $\Lambda$ well above the atomic spacing, adding in quadrature. Patches much wider than the film contribute more than this in a free film and less when a metal covers the other face.

\textit{Q.} Does the film at least insulate up to your 5~MV/cm?

\textit{A.} Not perfectly. Take an electron in a contact, below a barrier $\Phi=1.5$~eV, with tunnelling mass $m^*=0.15\,m$; both are rough values. In a field $F$ the barrier at depth $z$ is $\Phi-eFz$ and ends at $z_0=\Phi/(eF)=1.5/0.5=3.0$~nm, inside the film. The semiclassical exponent is
\begin{align}
S&=\frac{2}{\hbar}\int_0^{z_0}\!\sqrt{2m^*(\Phi-eFz)}\,dz\nonumber\\
&=\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar eF}=9.7,
\end{align}
and $e^{-S}\approx6\times10^{-5}$. This factor depends strongly on the rough inputs: $m^*=0.3\,m$ and $\Phi=2.0$~eV give $S=21$ and $e^{-S}\approx6\times10^{-10}$. Leakage can therefore matter before breakdown, and the charge it brings would reduce the field of an occupancy error. Temperature is a smaller matter for the band filling: at 400~K the thermal energy is $0.034$~eV, far below both barrier and gap.

\textit{Q.} So may I use 2\% of a plane as a specification for a gate oxide?

\textit{A.} No. The thickness, the dielectric constant and the field of 5~MV/cm are in the range of HfO$_2$ gate films, but the structure is idealized. Fluorite is the high-temperature or stabilized form. Gate films are commonly amorphous or polycrystalline, often lie on a thin SiO$_2$ layer, and contain oxygen vacancies. The assumption that matters most for the number is isolation. If ideal metals touch both faces and are held at the same potential, their charges cancel the face charges and the mean field is zero for any $\delta$. The same error of $0.022$ can thus mean anything from 5~MV/cm in an isolated film to no field in a shorted one. This range refers to the HfO$_2$ alone. With $0.8$~nm of SiO$_2$ (dielectric constant $3.9$) under the film and conducting electrodes at equal potential, that error gives about $2.8$~MV/cm in the HfO$_2$ but $14$~MV/cm in the SiO$_2$, and it shifts the flat-band voltage by $5~\mathrm{MV/cm}\times4.08~\mathrm{nm}\approx2$~V. A different dielectric constant changes much less: with 20 in place of 25 the tolerable error falls from $0.022$ to $0.018$.

What carries over is the counting for a crystalline (001) slab or interface. An insulating face with half an oxygen plane, finely and regularly mixed, has no macroscopic charge. On a semiconductor, the bonds across the interface may add or remove electrons, and these must be included in the count before the face is called neutral.
